# Magnetic moment of a circularly driven ion and its angular momentum: verification in Python

```python
"""
Result under test: an ion of charge q and mass m in a two-dimensional harmonic
well, driven by circularly polarized light, has magnetic moment
    mu_z = q/(2 m) * L_z,   L_z = m (x v_y - y v_x)  (kinetic),
and in steady state L_z = sigma m w a^2, with orbit radius
    a = |q| E0 / (m sqrt((w0^2 - w^2)^2 + (gamma w)^2)).
w0: well frequency, w: light frequency, gamma: damping rate, E0: field
amplitude, sigma = +1 or -1: rotation sense of the field.
Dimensionless tests use time 1/w0 and length |q| E0/(m w0^2), or oscillator
units (hbar = m = w0 = 1) for the quantum tests.
The example is nitrogen moving against gallium in GaN, with rough inputs.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp


def steady_state(q, m, w0, gamma, w, field, sigma):
    """Derived radius, angular momentum and magnetic moment."""
    radius = abs(q) * field / (m * np.hypot(w0**2 - w**2, gamma * w))
    ang_mom = sigma * m * w * radius**2
    return radius, ang_mom, q / (2 * m) * ang_mom


def orbit(times, sign, damping, freq, sigma):
    """Integrate Newton's equation from rest in dimensionless units."""
    def rhs(t, s):
        x, y, vx, vy = s
        return [vx, vy,
                -x - damping * vx + sign * np.cos(freq * t),
                -y - damping * vy + sign * sigma * np.sin(freq * t)]
    sol = solve_ivp(rhs, (0, times[-1]), [0, 0, 0, 0], method="DOP853",
                    t_eval=times, rtol=1e-10, atol=1e-11)
    assert sol.success
    return sol.y


# --- Classical orbit: moment read from its averaged far magnetic field ---
far_field_error = 0.0
for sign, sigma, freq in [(1, 1, 1.1), (-1, 1, 0.9), (-1, -1, 1.0)]:
    damping = 0.2
    times = 250 + np.arange(400) * 2 * np.pi / freq / 400
    x, y, vx, vy = orbit(times, sign, damping, freq, sigma)
    radius, ang_mom, moment = steady_state(sign, 1, 1, damping, freq, 1, sigma)
    assert np.allclose(np.hypot(x, y), radius, rtol=1e-6)
    # Biot-Savart field at a distant point in the orbit plane, mu0/4pi = 1
    distance = 300 * radius
    rx, ry = distance - x, -y
    bz = np.mean(sign * (vx * ry - vy * rx) / np.hypot(rx, ry)**3)
    moment_from_field = -bz * distance**3
    error = abs(moment_from_field / moment - 1)
    far_field_error = max(far_field_error, error)
    assert error < 1e-4  # finite distance leaves terms of order (a/d)^2
    # A displaced origin leaves the cycle average unchanged
    shifted = np.mean(sign / 2 * ((x + 3) * vy - (y - 2) * vx))
    assert abs(shifted / moment - 1) < 1e-6
    # Torque and power supplied by the light
    ex, ey = np.cos(freq * times), sigma * np.sin(freq * times)
    torque = np.mean(sign * (x * ey - y * ex))
    power = np.mean(sign * (vx * ex + vy * ey))
    assert abs(torque / (damping * ang_mom) - 1) < 1e-6
    assert abs(power / (sigma * freq * damping * ang_mom) - 1) < 1e-6

# --- Quantum moment: energy derivative in a static magnetic field ---
size = 12
lower = np.diag(np.sqrt(np.arange(1, size)), 1)
x1 = (lower + lower.T) / np.sqrt(2)
p1 = (lower - lower.T) / (1j * np.sqrt(2))
one = np.eye(size)
X, Y = np.kron(x1, one), np.kron(one, x1)
PX, PY = np.kron(p1, one), np.kron(one, p1)
L_canonical = X @ PY - Y @ PX


def magnetic_system(b):
    """Hamiltonian and kinetic L; b = q B/(m w0)."""
    kx, ky = PX + b / 2 * Y, PY - b / 2 * X
    ham = (kx @ kx + ky @ ky + X @ X + Y @ Y) / 2
    return ham, X @ ky - Y @ kx


def energy_slope(b, level, step=1e-4):
    up = np.linalg.eigvalsh(magnetic_system(b + step)[0])[level]
    down = np.linalg.eigvalsh(magnetic_system(b - step)[0])[level]
    return -(up - down) / (2 * step)


b_test = 0.3
ham, L_kinetic = magnetic_system(b_test)
vectors = np.linalg.eigh(ham)[1]
for level in (1, 2):
    psi = vectors[:, level]
    kinetic = np.vdot(psi, L_kinetic @ psi).real
    canonical = np.vdot(psi, L_canonical @ psi).real
    slope = energy_slope(b_test, level)
    assert abs(slope - kinetic / 2) < 1e-6
    assert abs(slope - canonical / 2) > 0.05
    if level == 1:
        shown = (slope, kinetic / 2, canonical / 2)
# Remaining offset at this small field is diamagnetic, of order b
quantum_moment = energy_slope(1e-3, 1)
assert abs(quantum_moment - 0.5) < 1e-3
assert abs(energy_slope(1e-3, 2) + 0.5) < 1e-3

# --- Driven quantum ground state against the classical orbit ---
drive, t_end = 0.15, 12.0
H0 = magnetic_system(0.0)[0]
psi0 = np.zeros(size**2, complex)
psi0[0] = 1
wave = solve_ivp(
    lambda t, c: -1j * (H0 @ c - drive * (np.cos(t) * (X @ c)
                                         + np.sin(t) * (Y @ c))),
    (0, t_end), psi0, method="DOP853", rtol=1e-8, atol=1e-10)
assert wave.success
psi = wave.y[:, -1]
L_quantum = np.vdot(psi, L_canonical @ psi).real
x, y, vx, vy = orbit(np.array([t_end]), 1, 0, 1, 1)[:, 0]
L_classical = drive**2 * (x * vy - y * vx)
assert abs(L_quantum - L_classical) < 1e-5

# --- Worked example: rough typical inputs for GaN ---
e, hbar, kB, c = const.e, const.hbar, const.k, const.c
eps0, amu = const.epsilon_0, const.atomic_mass
mu_N = const.physical_constants["nuclear magneton"][0]
mu_B = const.physical_constants["Bohr magneton"][0]
MV_cm = 1e8
charge_number, mass_N_u, mass_Ga_u = -2.7, 14.0, 69.7
freq_THz, width_THz = 16.8, 0.15
field_MV_cm, pulse_ps, temperature = 0.1, 10.0, 300.0
density, eps_inf, bond_pm = 4.4e28, 5.3, 195.0
morse_per_nm, gap_eV, breakdown_MV_cm = 20.0, 3.4, 3.0

q, m, m_Ga = charge_number * e, mass_N_u * amu, mass_Ga_u * amu
w0, gamma = 2 * np.pi * freq_THz * 1e12, 2 * np.pi * width_THz * 1e12
field = field_MV_cm * MV_cm
radius, ang_mom, moment = steady_state(q, m, w0, gamma, w0, field, 1)
magnetization = density * moment

# Build-up from rest on resonance, inside field constant from the start
build_times = np.array([2.0, pulse_ps]) * 1e-12
x, y, vx, vy = orbit(w0 * build_times, -1, gamma / w0, 1, 1)
build = (x * vy - y * vx) * (gamma / w0)**2
build_formula = (1 - np.exp(-gamma * build_times / 2))**2
assert np.all(abs(build - build_formula) < 0.01)  # error of order (gamma/w0)^2

# Both ions move: solve their coupled rotating amplitudes
m_red = m * m_Ga / (m + m_Ga)
link = m_red * w0**2 + 1j * w0 * m_red * gamma
matrix = np.array([[link - m * w0**2, -link],
                   [-link, link - m_Ga * w0**2]])
z_N, z_Ga = np.linalg.solve(matrix, np.array([q * field, -q * field]))
pair_moment = q * w0 / 2 * (abs(z_N)**2 - abs(z_Ga)**2)
pair_L = w0 * (m * abs(z_N)**2 + m_Ga * abs(z_Ga)**2)
assert abs(pair_moment / pair_L / (q / 2 * (1 / m - 1 / m_Ga)) - 1) < 1e-9
assert abs(pair_moment / moment / (1 - (m / m_Ga)**2) - 1) < 1e-9

# Surface transmission and absorption, checked by energy conservation
epsilon = eps_inf + density * q**2 / (eps0 * m_red * (-1j * gamma * w0))
# The time factor exp(-i w t) makes the imaginary part positive
index = np.sqrt(epsilon)
incident = field * abs(1 + index) / 2
reflectance = abs((1 - index) / (1 + index))**2
power_depth = c / (2 * w0 * index.imag)
pair_power = m_red * gamma * w0**2 * abs(z_N - z_Ga)**2
flux = eps0 * c * incident**2
assert abs((1 - reflectance) * flux
           / (density * pair_power * power_depth) - 1) < 1e-9
heating = pair_power * 1e-12 / (6 * kB)  # K per ps, classical heat capacity

# Thermal spread of L for two circular oscillators
boltz = np.exp(-hbar * w0 / (kB * temperature))
occupation = boltz / (1 - boltz)
thermal_L = np.sqrt(2 * occupation * (occupation + 1))
n = np.arange(80)
prob = boltz**n / np.sum(boltz**n)
joint = np.outer(prob, prob)
difference = n[:, None] - n[None, :]
assert abs(np.sum(joint * difference)) < 1e-12
assert abs(np.sqrt(np.sum(joint * difference**2)) / thermal_L - 1) < 1e-9

# Morse shift for straight-line motion in one bond, at the nitrogen radius;
# the period law is tested by integration. The relative displacement of the
# two ions is larger, and a circular orbit among several bonds can shift upward
def turning(t, s):
    return s[1]


turning.direction = 1
turning.terminal = True
reduced = 0.3
morse = solve_ivp(
    lambda t, s: [s[1], -(1 - np.exp(-s[0])) * np.exp(-s[0])],
    (0, 10), [-np.log(1 - reduced), 0], events=turning,
    method="DOP853", rtol=1e-10, atol=1e-12)
half_period = morse.t_events[0][0]
assert abs(np.pi / half_period - np.sqrt(1 - reduced**2)) < 1e-6
morse_amp = morse_per_nm * radius * 1e9
morse_shift = freq_THz * (np.sqrt(1 - morse_amp**2) - 1)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("TESTS")
show("Largest relative far-field moment error", far_field_error, "", 2)
show("Test field qB/(m w0)", b_test)
show("-dE/dB, lower split level, units q hbar/2m", 2 * shown[0])
show("Kinetic L in that level", 2 * shown[1], "hbar")
show("Canonical L in that level", 2 * shown[2], "hbar")
show("-dE/dB near zero field, units q hbar/2m", 2 * quantum_moment)
show("Driven quantum mean L", L_quantum, "hbar", 6)
show("Driven classical L", L_classical, "hbar", 6)
print("EXAMPLE INPUTS (material values rough)")
show("Nitrogen effective charge", charge_number, "e")
show("Nitrogen mass", mass_N_u, "u")
show("Gallium mass", mass_Ga_u, "u")
show("Mode and light frequency", freq_THz, "THz")
show("Linewidth gamma/2pi", width_THz, "THz")
show("Field amplitude inside crystal", field_MV_cm, "MV/cm")
show("Pulse length", pulse_ps, "ps")
show("Nitrogen density", density * 1e-27, "nm^-3")
show("High-frequency dielectric constant", eps_inf)
print("EXAMPLE RESULTS")
show("Angular frequency w0", w0, "rad/s")
show("Damping rate gamma", gamma, "1/s")
show("Gyromagnetic ratio q/2m", q / (2 * m), "C/kg")
show("Orbit radius", radius * 1e12, "pm")
show("Angular momentum", ang_mom, "J s")
show("Angular momentum, converted", ang_mom / hbar, "hbar")
show("Magnetic moment", moment, "J/T")
show("Magnetic moment, converted", moment / mu_N, "nuclear magnetons")
show("Magnetic moment, converted", moment / mu_B, "Bohr magnetons")
show("Moment per circular quantum", q * hbar / (2 * m) / mu_N,
     "nuclear magnetons")
show("Magnetization", magnetization, "A/m")
show("mu0 times magnetization", const.mu_0 * magnetization * 1e6, "uT")
print("NEGLECTED EFFECTS")
show("L after 2 ps / steady L, integrated", build[0])
show("L after 2 ps / steady L, formula", build_formula[0])
show("L after full pulse / steady L, integrated", build[1])
show("Two-ion moment / single-ion moment", pair_moment / moment)
show("Two-ion mu/L divided by q/2m", pair_moment / pair_L / (q / (2 * m)))
show("Steady incident field needed outside", incident / MV_cm, "MV/cm", 3)
show("Reflectance", reflectance, "", 3)
show("Depth where power and moment fall to 1/e", power_depth * 1e9, "nm", 3)
show("Steady-field pulse fluence", flux * pulse_ps * 1e-12 * 0.1, "mJ/cm2", 3)
show("Steady heating rate, heat capacity 6 kB/pair", heating, "K/ps", 3)
show("Heating if steady from start of pulse", heating * pulse_ps, "K", 3)
show("Thermal rms L, mode oscillator alone, 300 K", thermal_L, "hbar", 3)
show("Radius / rough bond length of 195 pm", radius * 1e12 / bond_pm, "", 3)
show("One-bond Morse shift, N radius, rough 20 nm^-1", morse_shift, "THz", 2)
show("Magnetic / electric light force", w0 * radius * abs(index) / c, "", 2)
show("Inside field / rough breakdown 3 MV/cm",
     field_MV_cm / breakdown_MV_cm, "", 2)
show("Rough gap 3.4 eV / photon energy", gap_eV * e / (hbar * w0), "", 3)
print("PASS")
```

Output:

```
TESTS
Largest relative far-field moment error: 1.3e-05
Test field qB/(m w0): 0.3
-dE/dB, lower split level, units q hbar/2m: 0.7033
Kinetic L in that level: 0.7033 hbar
Canonical L in that level: 1 hbar
-dE/dB near zero field, units q hbar/2m: 0.999
Driven quantum mean L: 0.808381 hbar
Driven classical L: 0.808381 hbar
EXAMPLE INPUTS (material values rough)
Nitrogen effective charge: -2.7 e
Nitrogen mass: 14 u
Gallium mass: 69.7 u
Mode and light frequency: 16.8 THz
Linewidth gamma/2pi: 0.15 THz
Field amplitude inside crystal: 0.1 MV/cm
Pulse length: 10 ps
Nitrogen density: 44 nm^-3
High-frequency dielectric constant: 5.3
EXAMPLE RESULTS
Angular frequency w0: 1.056e+14 rad/s
Damping rate gamma: 9.425e+11 1/s
Gyromagnetic ratio q/2m: -9.304e+06 C/kg
Orbit radius: 1.87 pm
Angular momentum: 8.585e-36 J s
Angular momentum, converted: 0.08141 hbar
Magnetic moment: -7.987e-29 J/T
Magnetic moment, converted: -0.01581 nuclear magnetons
Magnetic moment, converted: -8.613e-06 Bohr magnetons
Moment per circular quantum: -0.1943 nuclear magnetons
Magnetization: -3.514 A/m
mu0 times magnetization: -4.416 uT
NEGLECTED EFFECTS
L after 2 ps / steady L, integrated: 0.3725
L after 2 ps / steady L, formula: 0.3725
L after full pulse / steady L, integrated: 0.9821
Two-ion moment / single-ion moment: 0.9597
Two-ion mu/L divided by q/2m: 0.7991
Steady incident field needed outside: 1.13 MV/cm
Reflectance: 0.879
Depth where power and moment fall to 1/e: 91.9 nm
Steady-field pulse fluence: 34.2 mJ/cm2
Steady heating rate, heat capacity 6 kB/pair: 12.4 K/ps
Heating if steady from start of pulse: 124 K
Thermal rms L, mode oscillator alone, 300 K: 0.396 hbar
Radius / rough bond length of 195 pm: 0.00959
One-bond Morse shift, N radius, rough 20 nm^-1: -0.012 THz
Magnetic / electric light force: 1.4e-05
Inside field / rough breakdown 3 MV/cm: 0.033
Rough gap 3.4 eV / photon energy: 48.9
PASS
```
